**Hasselman-Johnson formula for spheres with interface resistance**

In a uniform gradient, a sphere of radius `a` and conductivity `kp` with surface resistance `R` acts on its surroundings as a bonded sphere of conductivity `k1 = kp/(1 + R*kp/a)`. Maxwell mixing with matrix conductivity `km` and filler fraction `phi` then gives the composite conductivity `k`. The program asserts the closed formula symbolically and compares it, along with the gradient inside the particle, with a finite-volume solution that contains the temperature jump. It also asserts that a field of order `l` needs the equivalent value `kp/(1 + l*R*kp/a)`, and it finds the neutral radius from the direct solution. A three-dimensional periodic cell tests the mean-field step at filler fractions 0.05 and 0.2. For a polymer film with alumina particles of radius 50 nm at `phi = 0.2`, the output gives `k = 0.444 W/(m K)`, against 0.3 for the polymer and 0.517 for perfect contact. If `kp` keeps its bulk value at every particle size, the filler lowers the conductivity below a radius of about 6.06 nm. The remaining lines estimate the effects of arrangement, particle size spread, phonon paths, temperature and film walls.

## Numerical verification

```python
"""Sphere with interface resistance, and the Hasselman-Johnson composite formula.

Result under test: in a uniform gradient, a sphere (radius a, conductivity kp)
whose surface has resistance R acts on the outside as a perfectly bonded sphere of
conductivity k1 = kp/(1 + R*kp/a). Maxwell mixing at volume fraction phi gives
  k/km = [s+2+2p+2phi(s-1-p)] / [s+2+2p-phi(s-1-p)],  s = kp/km, p = R*kp/a.
For an applied harmonic of order l, the equivalent value is kp/(1 + l*R*kp/a).
Units: conductivity W/(m K), length nm, R in m2 K/GW, so R*conductivity is in nm.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import lpmv

# Rough typical values: low-k polymer film filled with alumina nanoparticles
km, kp, R, a, phi = 0.3, 30.0, 20.0, 50.0, 0.2
film = 1000.0
eps_m, eps_p = 2.7, 9.8


def equivalent(kp_, R_, a_, order=1):
    return kp_ / (1 + order * R_ * kp_ / a_)


def contrast(k_in, k_out):
    return (k_in - k_out) / (k_in + 2 * k_out)


def mix(k_out, x):
    """Maxwell mixing; x is volume fraction times contrast."""
    return k_out * (1 + 2 * x) / (1 - x)


def composite(km_, kp_, R_, a_, phi_):
    s, p = kp_ / km_, R_ * kp_ / a_
    top = s + 2 + 2 * p + 2 * phi_ * (s - 1 - p)
    return km_ * top / (s + 2 + 2 * p - phi_ * (s - 1 - p))


def radial_cell(order, k_in, R_, k_out, a_, b_, n=2000):
    """Finite volumes for T = g(r)*P_order(cos theta), with g(b) = b.
    Returns the outer flux amplitude and the slope g/r next to the centre."""
    w = np.r_[np.full(n, a_ / n), np.full(n, (b_ - a_) / n)]
    k = np.r_[np.full(n, k_in), np.full(n, k_out)]
    face = np.cumsum(w)
    r = face - w / 2
    half = w / (2 * k)
    link = half[:-1] + half[1:]
    link[n - 1] += R_
    c = face[:-1] ** 2 / link
    c_end = b_ ** 2 / half[-1]
    diag = order * (order + 1) * k * w
    diag[:-1] += c
    diag[1:] += c
    diag[-1] += c_end
    bands = np.zeros((3, 2 * n))
    bands[0, 1:], bands[1], bands[2, :-1] = -c, diag, -c
    rhs = np.zeros(2 * n)
    rhs[-1] = c_end * b_
    g = solve_banded((1, 1), bands, rhs)
    return (b_ - g[-1]) / half[-1], g[0] / r[0]


def periodic_cell(phi_, aspect, lmax=17, nq=14):
    """Periodic box lx*lx*lz, aspect = lz/lx, one sphere; z faces differ by lz in T.
    Lengths in units of a. Returns k from the face flux and from the dipole."""
    volume = 4 * np.pi / (3 * phi_)
    lx = (volume / aspect) ** (1 / 3)
    lz = aspect * lx
    modes = []
    for order in range(1, lmax + 1, 2):
        # Unknowns: outside decaying amplitude and inside amplitude
        m2 = [[(order + 1) * km, order * kp], [-1, 1 + order * R * kp / a]]
        tail = np.linalg.solve(m2, [order * km, 1.0])[0]
        modes += [(order, m, tail) for m in range(0, order + 1, 4)]

    def basis(x, y, z):
        r = np.sqrt(x * x + y * y + z * z)
        ang = np.arctan2(y, x)
        cols = [lpmv(m, q, z / r) * np.cos(m * ang) * (r ** q + t / r ** (q + 1))
                for q, m, t in modes]
        return np.array(cols).T

    u, wu = np.polynomial.legendre.leggauss(nq)
    u, wu = (u + 1) / 2, wu / 2
    U, V = [q.ravel() for q in np.meshgrid(u, u)]
    W = np.outer(wu, wu).ravel()
    one, h = np.ones_like(U), 1e-4
    X, Y, Z = U * lx / 2, V * lx / 2, one * lz / 2
    top = basis(X, Y, Z)
    top_dz = (basis(X, Y, Z + h) - basis(X, Y, Z - h)) / (2 * h)
    X, Y, Z = one * lx / 2, U * lx / 2, V * lz / 2
    side_dx = (basis(X + h, Y, Z) - basis(X - h, Y, Z)) / (2 * h)
    root = np.sqrt(W)[:, None]
    M = np.vstack([top * root, side_dx * root])
    rhs = np.r_[np.sqrt(W) * lz / 2, np.zeros(len(W))]
    scale = np.linalg.norm(M, axis=0)
    coef = np.linalg.lstsq(M / scale, rhs, rcond=1e-13)[0] / scale
    k_flux = km * W @ (top_dz @ coef)
    k_dipole = km * (1 - 4 * np.pi * modes[0][2] * coef[0] / volume)
    return k_flux, k_dipole


# Symbolic: Maxwell mixing with the equivalent sphere gives the closed formula
M_, P_, R_s, A_s, F_ = sp.symbols("km kp R a phi", positive=True)
k1_s = equivalent(P_, R_s, A_s)
difference = mix(M_, F_ * contrast(k1_s, M_)) - composite(M_, P_, R_s, A_s, F_)
assert sp.simplify(difference) == 0

k1 = equivalent(kp, R, a)
beta = contrast(k1, km)
k = composite(km, kp, R, a, phi)

# Composite formula and inside gradient against the direct radial solution
for radius in (3.0, 50.0, 500.0):
    for frac in (0.02, 0.2, 0.5):
        b = radius * frac ** (-1 / 3)
        flux, slope = radial_cell(1, kp, R, km, radius, b)
        assert abs(flux / composite(km, kp, R, radius, frac) - 1) < 1e-5
        ke = equivalent(kp, R, radius)
        inner = 3 * km / (ke + 2 * km) / (1 + R * kp / radius)
        inner /= 1 - frac * contrast(ke, km)
        assert abs(slope / inner - 1) < 1e-5
b = a * phi ** (-1 / 3)
k_radial, slope_in = radial_cell(1, kp, R, km, a, b)

# Equivalent conductivity depends on the order of the applied harmonic
for order in (1, 2, 3):
    true = radial_cell(order, kp, R, km, a, b)[0]
    sub = radial_cell(order, equivalent(kp, R, a, order), 0.0, km, a, b)[0]
    assert abs(true / sub - 1) < 1e-5
wrong = radial_cell(3, k1, 0.0, km, a, b)[0]
assert abs(true / wrong - 1) > 1e-3

# Neutral radius found from the direct solution at two filler fractions
a_c = R * kp * km / (kp - km)
for frac in (0.1, 0.4):
    found = brentq(lambda q: radial_cell(1, kp, R, km, q, q * frac ** (-1 / 3),
                                         500)[0] - km, 2.0, 20.0)
    assert abs(found / a_c - 1) < 1e-4

# Mean-field step against a three-dimensional periodic array
k_low = composite(km, kp, R, a, 0.05)
low_flux, low_dip = periodic_cell(0.05, 1.0)
assert abs(low_flux / k_low - 1) < 1e-3 and abs(low_dip / k_low - 1) < 1e-3
dilute_low = km * (1 + 3 * 0.05 * beta)
assert abs(dilute_low / low_dip - 1) > 2e-3
arrays = {}
for aspect in (0.8, 1.0, 1.25):
    kf, kd = periodic_cell(phi, aspect)
    assert abs(kf / kd - 1) < 3e-3   # truncation of the harmonic series
    arrays[aspect] = kd
assert abs(arrays[1.0] / k - 1) < 5e-3
assert arrays[0.8] > arrays[1.0] > arrays[1.25]

# Sizes of neglected effects
x, wx = np.polynomial.hermite.hermgauss(24)
sigma = 0.3
radii = a * np.exp(np.sqrt(2) * sigma * x)
mean_beta = wx @ contrast(equivalent(kp, R, radii), km) / np.sqrt(np.pi)
k_spread = mix(km, phi * mean_beta)
heat_cap, speed = 3.1e6, 7.0e3       # rough alumina values, J/(m3 K) and m/s
mfp = 3 * kp / (heat_cap * speed) * 1e9
kp_small = kp / (1 + 10 * mfp / (2 * a))
k_small = composite(km, kp_small, R, a, phi)
km_hot, kp_hot = 1.1 * km, kp * 300 / 400
k_hot = composite(km_hot, kp_hot, R, a, phi)


def local_k(depth):
    """Sphere centres stay at least a from the wall; depth in units of a."""
    return composite(km, kp, R, a, phi * depth ** 2 * (3 - depth) / 4)


wall = a * quad(lambda d: 1 / local_k(d), 0, 2)[0]
film_res = (film - 4 * a) / k + 2 * wall
k_wall = film / film_res
k_film = film / (film_res + 2 * R)
eps = mix(eps_m, phi * contrast(eps_p, eps_m))
k_bonded = composite(km, kp, 0.0, a, phi)
k_pores = mix(km, phi * contrast(0.0, km))
assert abs(composite(km, kp, R, 1e-6, phi) / k_pores - 1) < 1e-5


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(label, value):
    print(f"{label}: {value:.4f} W/(m K), change {100 * (value / k - 1):+.2f} %")


W_ = "W/(m K)"
show("matrix conductivity km", km, W_)
show("particle conductivity kp", kp, W_)
show("interface resistance R", R, "m2 K/GW")
show("particle radius a", a, "nm")
show("filler volume fraction phi", phi)
show("film thickness", film, "nm")
show("ratio R kp/a", R * kp / a)
show("length R km", R * km, "nm")
show("equivalent conductivity k1 (order 1)", k1, W_)
show("equivalent conductivity, order 2", equivalent(kp, R, a, 2), W_)
show("equivalent conductivity, order 3", equivalent(kp, R, a, 3), W_)
show("contrast beta", beta)
show("composite conductivity k, formula", k, W_, 6)
show("composite conductivity k, radial solution", k_radial, W_, 6)
show("k/km", k / km)
show("inside gradient / cell drop per length, jump included", slope_in)
show("k for perfect contact (R = 0)", k_bonded, W_)
show("k for insulating pores (a -> 0)", k_pores, W_)
show("neutral radius a_c, formula", a_c, "nm", 5)
show("neutral radius, radial solution", found, "nm", 5)
for radius in (3, 10, 20, 100, 500):
    show(f"k at radius {radius} nm", composite(km, kp, R, radius, phi), W_)
show("periodic cubic array, phi 0.05: k", low_dip, W_, 6)
show("formula, phi 0.05: k", k_low, W_, 6)
show("first order in phi only, phi 0.05: k", dilute_low, W_, 6)
change("cubic array, phi 0.2", arrays[1.0])
change("array closer along heat flow, lz/lx 0.8", arrays[0.8])
change("array wider along heat flow, lz/lx 1.25", arrays[1.25])
change(f"log-normal radii weighted by volume, width {sigma}", k_spread)
show("rough phonon mean free path in alumina", mfp, "nm", 2)
show("kp cut by ten times that path", kp_small, W_, 3)
change("k with that reduced kp", k_small)
change("R halved", composite(km, kp, R / 2, a, phi))
change("R doubled", composite(km, kp, 2 * R, a, phi))
show("rough km at 400 K", km_hot, W_, 3)
show("rough kp at 400 K", kp_hot, W_, 3)
change("k at 400 K, R unchanged", k_hot)
change("film with filler-poor walls", k_wall)
change("same film plus two boundary resistances R", k_film)
show("polymer relative permittivity", eps_m)
show("alumina relative permittivity", eps_p)
show("composite relative permittivity", eps)
show("permittivity ratio composite/polymer", eps / eps_m)
print("all tests passed")
```

Output:

```
matrix conductivity km: 0.3 W/(m K)
particle conductivity kp: 30 W/(m K)
interface resistance R: 20 m2 K/GW
particle radius a: 50 nm
filler volume fraction phi: 0.2
film thickness: 1000 nm
ratio R kp/a: 12
length R km: 6 nm
equivalent conductivity k1 (order 1): 2.308 W/(m K)
equivalent conductivity, order 2: 1.2 W/(m K)
equivalent conductivity, order 3: 0.8108 W/(m K)
contrast beta: 0.6905
composite conductivity k, formula: 0.444199 W/(m K)
composite conductivity k, radial solution: 0.444199 W/(m K)
k/km: 1.481
inside gradient / cell drop per length, jump included: 0.02762
k for perfect contact (R = 0): 0.5168 W/(m K)
k for insulating pores (a -> 0): 0.2182 W/(m K)
neutral radius a_c, formula: 6.0606 nm
neutral radius, radial solution: 6.0606 nm
k at radius 3 nm: 0.2652 W/(m K)
k at radius 10 nm: 0.3328 W/(m K)
k at radius 20 nm: 0.3838 W/(m K)
k at radius 100 nm: 0.4755 W/(m K)
k at radius 500 nm: 0.5075 W/(m K)
periodic cubic array, phi 0.05: k: 0.332183 W/(m K)
formula, phi 0.05: k: 0.332182 W/(m K)
first order in phi only, phi 0.05: k: 0.331071 W/(m K)
cubic array, phi 0.2: 0.4445 W/(m K), change +0.07 %
array closer along heat flow, lz/lx 0.8: 0.4649 W/(m K), change +4.66 %
array wider along heat flow, lz/lx 1.25: 0.4307 W/(m K), change -3.04 %
log-normal radii weighted by volume, width 0.3: 0.4427 W/(m K), change -0.34 %
rough phonon mean free path in alumina: 4.1 nm
kp cut by ten times that path: 21.2 W/(m K)
k with that reduced kp: 0.4423 W/(m K), change -0.42 %
R halved: 0.4755 W/(m K), change +7.04 %
R doubled: 0.4000 W/(m K), change -9.95 %
rough km at 400 K: 0.33 W/(m K)
rough kp at 400 K: 22.5 W/(m K)
k at 400 K, R unchanged: 0.4805 W/(m K), change +8.17 %
film with filler-poor walls: 0.4250 W/(m K), change -4.31 %
same film plus two boundary resistances R: 0.4179 W/(m K), change -5.91 %
polymer relative permittivity: 2.7
alumina relative permittivity: 9.8
composite relative permittivity: 3.535
permittivity ratio composite/polymer: 1.309
all tests passed
```
